# How far a wavy guide edge distorts block-copolymer lamellae: a program that tests the result

```python
"""Decay of a guide-edge undulation into a stack of block-copolymer lamellae.

Result under test: an edge displacement A*cos(q*x) at z = 0 gives
    u(x, z) = A*cos(q*x)*exp(-lam*q**2*z),   lam = sqrt(K/B),
for small lam*q and A/lam in a half-infinite stack without substrate pinning.
x: along the lamellae; z: along their normal; u: layer displacement along z;
K: bending modulus (eV/nm); B: compression modulus (eV/nm^3);
G: substrate pinning stiffness (eV/nm^5); L0: lamellar period (nm).
Also tested: a second wall, pinning, nonlinear strain, the density-wave
origin of lam, and thermal undulations. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import spsolve
from scipy.special import iv

# Rough typical values for standing PS-b-PMMA lamellae
L0, film, temperature = 28.0, 30.0, 500.0
B, K, A = 0.003, 0.015, 0.5
periods = [50.0, 100.0, 200.0]
kT = constants.value("Boltzmann constant in eV/K") * temperature
lam = np.sqrt(K / B)
q0 = 2 * np.pi / L0
q = 2 * np.pi / 100.0
rate = lam * q**2


def relax(bend, compress, period, width, nz, pin=0.0, nx=40):
    """Minimize the discretized harmonic energy; the far wall is straight.

    Returns the cosine amplitude at each depth and the energy per wall area.
    """
    dx, dz = period / nx, width / nz
    wave = np.cos(2 * np.pi * np.arange(nx) / nx)
    eye = np.eye(nx)
    second = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / dx**2
    local = sparse.csr_matrix(bend * second @ second + pin * eye)
    step = sparse.diags([-1.0, 1.0], [0, 1], shape=(nz, nz + 1))
    weight = np.ones(nz + 1)
    weight[[0, -1]] = 0.5
    hess = (compress / dz * sparse.kron(step.T @ step, sparse.identity(nx))
            + dz * sparse.kron(sparse.diags(weight), local)).tocsr()
    u = np.zeros((nz + 1) * nx)
    u[:nx] = A * wave
    inside = slice(nx, nz * nx)
    load = -(hess[inside, :nx] @ u[:nx])
    u[inside] = spsolve(hess[inside, inside].tocsc(), load)
    energy = 0.5 * u @ (hess @ u) / nx
    return 2 * u.reshape(nz + 1, nx) @ wave / nx, energy


# Decay rate from energy minimization, for several q, K and B
measured = []
cases = [(p, K, B) for p in periods] + [(100.0, 4 * K, B), (100.0, K, 4 * B)]
for period, bend, compress in cases:
    amp, energy = relax(bend, compress, period, 2500.0, 500)
    found = np.log(amp[0] / amp[10]) / 50.0
    wavevector = 2 * np.pi / period
    expected = np.sqrt(bend / compress) * wavevector**2
    assert abs(found / expected - 1) < 5e-3
    edge_energy = 0.25 * np.sqrt(bend * compress) * wavevector**2 * A**2
    assert abs(energy / edge_energy - 1) < 5e-3
    measured.append(found)
exponent = np.polyfit(np.log(2 * np.pi / np.array(periods)),
                      np.log(measured[:3]), 1)[0]
assert abs(exponent - 2) < 0.01

# Straight opposite wall ten lamellar periods away
width = 10 * L0
trench, _ = relax(K, B, 100.0, width, 280)
depths = np.arange(281) * width / 280
trench_formula = A * np.sinh(rate * (width - depths)) / np.sinh(rate * width)
assert np.max(np.abs(trench - trench_formula)) < 3e-3 * A

# Substrate pinning that should double the decay rate if u is uniform through
# the film; a pattern acting only at the base needs a larger gamma
G_double = 3 * K * q**4
gamma_double = G_double * film / q0**2
pinned, _ = relax(K, B, 100.0, 2500.0, 500, pin=gamma_double * q0**2 / film)
pinned_rate = np.log(pinned[0] / pinned[10]) / 50.0
assert abs(pinned_rate / (2 * rate) - 1) < 5e-3

# Nonlinear strain; reduced variables q*x, lam*q^2*z, u/lam
angles = np.pi * (np.arange(12) + 0.5) / 12


def log_solution(a, depth):
    """Reduced displacement from the logarithm of a diffusing field."""
    w = iv(0, a / 2) * np.ones_like(angles)
    for n in range(1, 12):
        w += 2 * iv(n, a / 2) * np.cos(n * angles) * np.exp(-n**2 * depth)
    return 2 * np.log(w)


def minimize_nonlinear(a, nz=100, depth=5.0, nh=6):
    """Newton minimization of the nonlinear energy in cosine harmonics."""
    h, n = depth / nz, np.arange(nh)
    cosines = np.cos(np.outer(angles, n))
    sines = -n * np.sin(np.outer(angles, n))
    low, high = np.eye(nz, nz + 1), np.eye(nz, nz + 1, k=1)
    d_z = np.kron((high - low) / h, cosines)
    d_x = np.kron((high + low) / 2, sines)
    d_xx = np.kron((high + low) / 2, -n**2 * cosines)
    c = np.zeros((nz + 1, nh))
    c[:, 1] = a * np.exp(-np.linspace(0, depth, nz + 1))
    c = c.ravel()
    for _ in range(15):
        slope = d_x @ c
        strain = d_z @ c - 0.5 * slope**2
        jac = d_z - slope[:, None] * d_x
        grad = jac.T @ strain + d_xx.T @ (d_xx @ c)
        hess = jac.T @ jac + d_xx.T @ d_xx - d_x.T @ (strain[:, None] * d_x)
        c[nh:] -= np.linalg.solve(hess[nh:, nh:], grad[nh:])
    assert np.max(np.abs(grad[nh:])) < 1e-7
    strain = d_z @ c - 0.5 * (d_x @ c)**2
    energy = 0.5 * np.sum(strain**2 + (d_xx @ c)**2) * h / angles.size
    return c.reshape(nz + 1, nh) @ cosines.T, energy


profile, energy_nl = minimize_nonlinear(1.0)
error_log = np.max(np.abs(profile[20] - log_solution(1.0, 1.0)))
error_linear = np.max(np.abs(profile[20] - np.exp(-1.0) * np.cos(angles)))
assert error_log < 1e-3 and error_linear > 0.03
assert abs(energy_nl / 0.25 - 1) < 3e-3


def amplitude_change(edge):
    """Relative change of the fundamental at one decay length."""
    first = 2 * np.mean(log_solution(edge / lam, 1.0) * np.cos(angles))
    return first / (edge / lam * np.exp(-1.0)) - 1


drift = 2 * lam * np.log(iv(0, A / (2 * lam)))
assert abs(drift / (A**2 / (8 * lam)) - 1) < 0.01

# Moduli of a single density wave, with unit strength and unit amplitude
nz_w, nx_w, box_z, box_x = 128, 16, 8 * L0, 100.0
Z, X = np.meshgrid(np.arange(nz_w) * box_z / nz_w,
                   np.arange(nx_w) * box_x / nx_w, indexing="ij")
kz = 2 * np.pi * np.fft.fftfreq(nz_w, box_z / nz_w)[:, None]
kx = 2 * np.pi * np.fft.fftfreq(nx_w, box_x / nx_w)[None, :]
tiny, p = 1e-3, 2 * np.pi / box_z


def wave_energy(displacement):
    psi = np.cos(q0 * (Z - displacement))
    field = np.fft.ifft2((q0**2 - kz**2 - kx**2) * np.fft.fft2(psi)).real
    return 0.5 * np.mean(field**2)


K_wave = 4 * wave_energy(tiny * np.cos(q * X)) / (tiny**2 * q**4)
B_wave = (4 * wave_energy(tiny * np.cos(p * Z)) / tiny**2
          - K_wave * p**4) / p**2
lam_wave = np.sqrt(K_wave / B_wave)
assert abs(K_wave / (q0**2 / 2) - 1) < 1e-3
assert abs(B_wave / (2 * q0**4) - 1) < 1e-3
assert abs(lam_wave / (L0 / (4 * np.pi)) - 1) < 1e-3
mixed = 8 * wave_energy(tiny * np.cos(q * X) * np.cos(p * Z)) / tiny**2
assert abs(mixed / (B_wave * p**2 + K_wave * (p**2 + q**2)**2) - 1) < 1e-3


def gradient_rate(k):
    """Decay rate when bending involves the full Laplacian of u.

    The density wave's amplitude is held fixed; letting it vary changes the
    correction, and at short periods can reverse its sign.
    """
    return (np.sqrt(1 + 4 * lam**2 * k**2) - 1) / (2 * lam)


for period in periods:
    k = 2 * np.pi / period
    roots = np.roots([K, 0, -(2 * K * k**2 + B), 0, K * k**4])
    smallest = min(r.real for r in roots if r.real > 0)
    assert abs(smallest / gradient_rate(k) - 1) < 1e-7

# Thermal variance far from the walls, for undulations uniform through the film
# with periods from L0 to 100 nm: explicit modes, stack a continuum along z
box = 20000.0
p_modes = 2 * np.pi * np.arange(-9550, 9551) / box
variance_sum = 0.0
for n in range(200, 715):
    k = 2 * np.pi * n / box
    variance_sum += 2 * np.sum(kT / (B * p_modes**2 + K * k**4))
variance_sum /= box**2 * film
variance = kT * (1 / q - 1 / q0) / (2 * np.pi * film * np.sqrt(K * B))
assert abs(variance_sum / variance - 1) < 0.03

print(f"Lamellar period L0: {L0:.1f} nm")
print(f"Film thickness h: {film:.1f} nm")
print(f"Annealing temperature: {temperature:.0f} K")
print(f"Thermal energy: {kT:.4f} eV")
print(f"Compression modulus B: {B:.4f} eV/nm^3")
print(f"Bending modulus K: {K:.4f} eV/nm")
print(f"Edge amplitude A: {A:.2f} nm")
print(f"Length lambda = sqrt(K/B): {lam:.3f} nm")
print(f"Density-wave lambda (computed): {lam_wave:.3f} nm")
print(f"Fitted power of q in decay rate: {exponent:.3f}")
for i, period in enumerate(periods):
    k = 2 * np.pi / period
    r = lam * k**2
    print(f"Undulation period: {period:.0f} nm")
    print(f"  q: {k:.5f} 1/nm; lambda*q: {lam * k:.4f}")
    print(f"  decay length, formula: {1 / r:.1f} nm")
    print(f"  decay length, minimization: {1 / measured[i]:.1f} nm")
    values = [A * np.exp(-r * n * L0) for n in (1, 4, 8)]
    print("  amplitude at z = 1, 4, 8 L0: "
          + ", ".join(f"{v:.4f}" for v in values) + " nm")
    print(f"  rate change, full gradients, fixed wave amplitude: "
          f"{100 * (gradient_rate(k) / r - 1):.2f} %")
print("Items below: undulation period 100 nm")
print(f"Main decay length: {10 / rate:.0f} angstrom")
print(f"Length 1/q for comparison: {1 / q:.1f} nm")
print(f"Decay length, K halved: {np.sqrt(2) / rate:.1f} nm")
print(f"Decay length, K doubled: {1 / (np.sqrt(2) * rate):.1f} nm")
print(f"Edge energy per area: {0.25 * np.sqrt(K * B) * q**2 * A**2:.3e} eV/nm^2")
print(f"Trench width: {width:.0f} nm")
print(f"Trench amplitude at 4 L0: {trench_formula[112]:.4f} nm")
print(f"Same, minimization: {trench[112]:.4f} nm")
print(f"Pinning G that doubles rate: {G_double:.3e} eV/nm^5")
print(f"Pattern energy gamma for it, u uniform through film: {gamma_double:.3e} eV/nm^2")
print(f"Decay length with it, minimization: {1 / pinned_rate:.1f} nm")
print(f"Nonlinear change, A = {A:.1f} nm: {100 * amplitude_change(A):.3f} %")
print(f"Nonlinear change, A = 2.0 nm: {100 * amplitude_change(2.0):.2f} %")
print(f"Mean outward drift, A = {A:.1f} nm: {drift:.4f} nm")
print(f"Nonlinear test, A/lambda = 1, log-solution error: {error_log:.1e}")
print(f"Same test, linear-law error: {error_linear:.3f} (units of lambda)")
print(f"Thermal rms far from walls, u uniform through film, periods L0 to 100 nm: {np.sqrt(variance):.3f} nm")
print(f"Same, explicit mode sum: {np.sqrt(variance_sum):.3f} nm")
print("checks complete")
```

Running it gives:

```
Lamellar period L0: 28.0 nm
Film thickness h: 30.0 nm
Annealing temperature: 500 K
Thermal energy: 0.0431 eV
Compression modulus B: 0.0030 eV/nm^3
Bending modulus K: 0.0150 eV/nm
Edge amplitude A: 0.50 nm
Length lambda = sqrt(K/B): 2.236 nm
Density-wave lambda (computed): 2.228 nm
Fitted power of q in decay rate: 1.999
Undulation period: 50 nm
  q: 0.12566 1/nm; lambda*q: 0.2810
  decay length, formula: 28.3 nm
  decay length, minimization: 28.4 nm
  amplitude at z = 1, 4, 8 L0: 0.1860, 0.0096, 0.0002 nm
  rate change, full gradients, fixed wave amplitude: -6.85 %
Undulation period: 100 nm
  q: 0.06283 1/nm; lambda*q: 0.1405
  decay length, formula: 113.3 nm
  decay length, minimization: 113.5 nm
  amplitude at z = 1, 4, 8 L0: 0.3905, 0.1860, 0.0692 nm
  rate change, full gradients, fixed wave amplitude: -1.90 %
Undulation period: 200 nm
  q: 0.03142 1/nm; lambda*q: 0.0702
  decay length, formula: 453.1 nm
  decay length, minimization: 454.0 nm
  amplitude at z = 1, 4, 8 L0: 0.4700, 0.3905, 0.3050 nm
  rate change, full gradients, fixed wave amplitude: -0.49 %
Items below: undulation period 100 nm
Main decay length: 1133 angstrom
Length 1/q for comparison: 15.9 nm
Decay length, K halved: 160.2 nm
Decay length, K doubled: 80.1 nm
Edge energy per area: 1.655e-06 eV/nm^2
Trench width: 280 nm
Trench amplitude at 4 L0: 0.1777 nm
Same, minimization: 0.1780 nm
Pinning G that doubles rate: 7.013e-07 eV/nm^5
Pattern energy gamma for it, u uniform through film: 4.178e-04 eV/nm^2
Decay length with it, minimization: 56.7 nm
Nonlinear change, A = 0.5 nm: -0.117 %
Nonlinear change, A = 2.0 nm: -1.83 %
Mean outward drift, A = 0.5 nm: 0.0140 nm
Nonlinear test, A/lambda = 1, log-solution error: 3.6e-05
Same test, linear-law error: 0.122 (units of lambda)
Thermal rms far from walls, u uniform through film, periods L0 to 100 nm: 0.625 nm
Same, explicit mode sum: 0.624 nm
checks complete
```
